**Einstein free energies and the O/OH surface boundary**

The program compares O and OH terminations with equal oxygen coverage, which have three and six adsorbate modes. Their boundary is $\mu_H^*=\Delta E+\Delta F$, where $\Delta E$ is the electronic binding energy per H relative to half of H$_2$ and $\Delta F$ is the difference of vibrational free energies. Assertions compare the Einstein formula with explicit level sums, and the product rule and high-temperature expansion with diagonalized Hessians. They also compare the mass-free classical pressure with quantum sums at reduced $\hbar$ for H and D, and the boundary slope with the adsorption enthalpy. Further assertions cover the shift on the oxygen axis, a transition between two sites of equal composition, site disorder on a ten-site ring, and Morse ground levels. For the model parameters at 700 K, $\Delta F=0.2555$ eV raises the boundary pressure of H$_2$ from $1.7\times10^{-10}$ to $8.2\times10^{-7}$ Torr. At $10^{-6}$ Torr the boundary temperature falls from 854 to 704 K when the adsorbate modes are included. The binding energy is a round model value, not a computed energy of MgO.

## Numerical check

```python
"""
Result under test: O- and OH-terminated cells with equal oxygen coverage have
3 and 6 adsorbate modes. Their boundary is mu_H = dE + dF, where dE is the
electronic binding energy per H (from half H2) and dF = F_OH - F_O is the
difference of Einstein free energies. Its classical pressure is
 p = exp(2 dE/kT) ks kb^2 r^2 / (2 sqrt(2) pi^1.5 sqrt(kg) (kT)^1.5),
with ks, kb the OH stretch and bend springs, kg and r the H2 spring and bond
length. Neither hbar nor the hydrogen mass remains.
SI units inside; eV, K, Torr, nm and cm^-1 in the printed output.
Material parameters are rough values or round model values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

eV, kB, hbar = const.e, const.k, const.hbar
torr = const.torr
mass_H = const.m_p + const.m_e
mass_D = const.physical_constants["deuteron mass"][0] + const.m_e
mass_O = 16.0 * const.atomic_mass
surface_springs = np.array([150.0, 150.0, 200.0])
bend_spring, stretch_spring = 20.0, 760.0
hydrogen_springs = np.array([bend_spring, bend_spring, stretch_spring])
gas_spring, gas_bond = 575.0, 0.074e-9
OH_bond, lattice = 0.096e-9, 0.42e-9
binding = -1.2 * eV
T0 = 700.0
kT0 = kB * T0
p_work = 1e-6 * torr
SPIN_H, SPIN_D = (1 / 4, 3 / 4), (6 / 9, 3 / 9)


def frequencies(surface, hydrogen=None, mass=mass_H):
    """Normal modes from the mass-weighted Hessian; substrate clamped."""
    if hydrogen is None:
        hessian, masses = np.diag(surface), np.full(3, mass_O)
    else:
        link = np.diag(hydrogen)
        hessian = np.block([[np.diag(surface) + link, -link], [-link, link]])
        masses = np.r_[np.full(3, mass_O), np.full(3, mass)]
    values = np.linalg.eigvalsh(hessian / np.sqrt(np.outer(masses, masses)))
    assert values.min() > 0
    return np.sqrt(values)


def free_energy(omega, T, hb=hbar):
    omega = np.atleast_1d(omega)
    return np.sum(hb * omega / 2
                  + kB * T * np.log(-np.expm1(-hb * omega / (kB * T))))


def rotor(T, mass, spin, hb=hbar):
    """Partition function and mean energy, nuclear-spin factor normalized."""
    J = np.arange(5000)
    energy = hb**2 * J * (J + 1) / (mass * gas_bond**2)
    weight = np.where(J % 2 == 0, spin[0], spin[1]) * (2 * J + 1)
    weight = weight * np.exp(-energy / (kB * T))
    return weight.sum(), (weight * energy).sum() / weight.sum()


def gas_potential(T, mass=mass_H, spin=SPIN_H, hb=hbar):
    """Molecular chemical potential at 1 Pa, from the electronic minimum."""
    wavelength = np.sqrt(2 * np.pi * hb**2 / (2 * mass * kB * T))
    return (kB * T * np.log(wavelength**3 / (kB * T))
            - kB * T * np.log(rotor(T, mass, spin, hb)[0])
            + free_energy(np.sqrt(2 * gas_spring / mass), T, hb))


w_O = frequencies(surface_springs)
w_OH = frequencies(surface_springs, hydrogen_springs)
w_OD = frequencies(surface_springs, hydrogen_springs, mass_D)


def delta_F(T, hb=hbar, omega=w_OH):
    return free_energy(omega, T, hb) - free_energy(w_O, T, hb)


def log_pressure(T, vibration, energy=binding, mass=mass_H, spin=SPIN_H,
                 hb=hbar):
    """Natural log of boundary pressure in Pa."""
    return (2 * (energy + vibration)
            - gas_potential(T, mass, spin, hb)) / (kB * T)


def classical_pressure(T):
    return (np.exp(2 * binding / (kB * T)) * stretch_spring * bend_spring**2
            * gas_bond**2 / (2 * np.sqrt(2) * np.pi**1.5
                             * np.sqrt(gas_spring) * (kB * T)**1.5))


# Einstein formula against an explicit sum over oscillator levels.
levels = np.arange(3000) + 0.5
direct_F = sum(-kT0 * np.log(np.exp(-hbar * w * levels / kT0).sum())
               for w in w_OH)
assert abs(direct_F - free_energy(w_OH, T0)) < 1e-10 * eV

# Mode counts and the product rule from diagonalized Hessians.
assert len(w_OH) - len(w_O) == 3
ratio = np.prod(w_OH / 1e14) / np.prod(w_O / 1e14)
ratio_rule = np.prod(np.sqrt(hydrogen_springs / mass_H) / 1e14)
assert abs(ratio / ratio_rule - 1) < 1e-9

# High-temperature expansion, tested where every mode is nearly classical.
T_high = 20000.0
kT_high = kB * T_high
expansion = (kT_high * np.log(hbar * np.sqrt(hydrogen_springs / mass_H)
                              / kT_high).sum()
             + hbar**2 / (24 * kT_high)
             * (hydrogen_springs * (1 / mass_H + 1 / mass_O)).sum())
assert abs(delta_F(T_high) - expansion) < 2e-5 * eV

# Quantum sums with reduced hbar must approach one mass-free boundary.
small = 0.003 * hbar
for mass, spin, omega in ((mass_H, SPIN_H, w_OH), (mass_D, SPIN_D, w_OD)):
    limit = log_pressure(T0, delta_F(T0, small, omega), mass=mass,
                         spin=spin, hb=small)
    assert abs(limit - np.log(classical_pressure(T0))) < 2e-4

# Boundary slope against enthalpy from explicit level populations.


def oscillator_energy(omega):
    total = 0.0
    for w in np.atleast_1d(omega):
        energy = hbar * w * levels
        weight = np.exp(-(energy - energy[0]) / kT0)
        total += (weight * energy).sum() / weight.sum()
    return total


gas_enthalpy = (2.5 * kT0 + rotor(T0, mass_H, SPIN_H)[1]
                + oscillator_energy(np.sqrt(2 * gas_spring / mass_H)))
enthalpy = (binding + oscillator_energy(w_OH) - oscillator_energy(w_O)
            - gas_enthalpy / 2)
T_low, T_up = T0 - 0.1, T0 + 0.1
slope = ((log_pressure(T_up, delta_F(T_up))
          - log_pressure(T_low, delta_F(T_low)))
         / (1 / (kB * T_up) - 1 / (kB * T_low)))
assert abs(slope - 2 * enthalpy) < 1e-5 * eV

# Water equilibrium: locate crossings of complete grand potentials.


def oxygen_crossing(include_vibration):
    F_bare = free_energy(w_O, T0) / eV if include_vibration else 0.0
    F_hydroxyl = free_energy(w_OH, T0) / eV if include_vibration else 0.0
    water = -3.0

    def difference(mu_O):
        mu_H = (water - mu_O) / 2
        bare = F_bare - mu_O
        hydroxyl = binding / eV + F_hydroxyl - mu_O - mu_H
        return hydroxyl - bare
    return brentq(difference, -10, 10)


dF = delta_F(T0)
oxygen_shift = oxygen_crossing(True) - oxygen_crossing(False)
assert abs(oxygen_shift + 2 * dF / eV) < 1e-9

# Competing zero-point and thermal parts, and reversal of their sum.
zero_point = hbar * (w_OH.sum() - w_O.sum()) / 2
thermal = dF - zero_point
T_reverse = brentq(delta_F, 800, 5000)
assert zero_point > 0 and thermal < 0 and dF > 0
assert delta_F(T_reverse + 100) < 0

# Boundary temperatures at a common hydrogen pressure.


def boundary_temperature(vibration, energy=binding):
    return brentq(lambda T: log_pressure(T, vibration(T), energy)
                  - np.log(p_work), 200, 4000)


def no_modes(T):
    return 0.0


def stretch_only(T):
    return free_energy(w_OH[-1], T)


T_all = boundary_temperature(delta_F)
T_none = boundary_temperature(no_modes)
T_stretch = boundary_temperature(stretch_only)
T_strong = boundary_temperature(delta_F, 2 * binding)
p_all = np.exp(log_pressure(T0, dF))
p_none = np.exp(log_pressure(T0, 0.0))
p_stretch = np.exp(log_pressure(T0, stretch_only(T0)))
p_deuterium = np.exp(log_pressure(T0, delta_F(T0, omega=w_OD),
                                mass=mass_D, spin=SPIN_D))

# Equal composition: two oxygen sites, both with three modes.
site_energy = 0.05 * eV
soft_factor = 0.4
w_soft = frequencies(soft_factor * surface_springs)
T_site = brentq(lambda T: free_energy(w_O, T) - free_energy(w_soft, T)
                - site_energy, 100, 2000)
log_ratio = np.log(w_O / w_soft).sum()
quantum_C = hbar**2 * (w_O**2 - w_soft**2).sum() / 24
T_site_classical = site_energy / (kB * log_ratio)
T_site_corrected = (site_energy + np.sqrt(site_energy**2 - 4 * log_ratio
                                         * quantum_C)) / (2 * log_ratio * kB)
assert abs(T_site_corrected / T_site - 1) < 0.01
omission = -free_energy(w_soft[:2], T0)

# Site disorder: exact enumeration of a ten-site ring.
states = (np.arange(1024)[:, None] >> np.arange(10)) & 1
occupied = states.sum(axis=1)
pairs = (states * np.roll(states, 1, axis=1)).sum(axis=1)
attraction = 0.1 * eV


def coverage(pressure_ratio, coupling):
    drive = kT0 * np.log(pressure_ratio) / 2
    energy = occupied * (coupling - drive) - coupling * pairs
    weight = np.exp(-(energy - energy.min()) / kT0)
    return (weight * occupied).sum() / weight.sum() / 10


assert abs(coverage(1, attraction) - 0.5) < 1e-10
theta_free, theta_bound = coverage(10, 0), coverage(10, attraction)
assert abs(theta_free / (1 - theta_free) - np.sqrt(10)) < 1e-9
assert theta_bound > theta_free

# Stretch anharmonicity from numerical Morse ground states.


def morse_shift(omega, depth):
    d = depth / (hbar * omega)
    q = np.arange(-6, 14, 0.1)
    separation = np.arange(len(q))[:, None] - np.arange(len(q))
    kinetic = np.full(separation.shape, np.pi**2 / 6)
    off = separation != 0
    kinetic[off] = (-1.0)**np.abs(separation[off]) / separation[off]**2
    potential = d * (1 - np.exp(-q / np.sqrt(2 * d)))**2
    ground = np.linalg.eigvalsh(kinetic / 0.1**2 + np.diag(potential))[0]
    assert abs(ground - (0.5 - 1 / (16 * d))) < 1e-6
    return (ground - 0.5) * hbar * omega


reduced_OH = mass_H * mass_O / (mass_H + mass_O)
depth_OH, depth_gas = 4.8 * eV, 4.7 * eV
anharmonic = (morse_shift(np.sqrt(stretch_spring / reduced_OH), depth_OH)
              - morse_shift(np.sqrt(2 * gas_spring / mass_H), depth_gas) / 2)

# Other neglected effects for the same example.
kappa = bend_spring * OH_bond**2 / kT0
angular = quad(lambda a: np.sin(a) * np.exp(-kappa * a**2 / 2), 0, np.pi)[0]
curvature = -kT0 * np.log(kappa * angular)
bends = w_OH[(w_OH > w_O.max()) & (w_OH < w_OH[-1])]
assert len(bends) == 2
band = np.linspace(0.8, 1.2, 401)
dispersion = (np.mean([free_energy(s * bends, T0) for s in band])
              - free_energy(bends, T0))
w_changed = frequencies(0.8 * surface_springs, hydrogen_springs)
spring_change = free_energy(w_changed, T0) - free_energy(w_OH, T0)
electronic_error = 0.1 * eV
area = np.sqrt(3) / 4 * lattice**2


def show(label, value, unit="", form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


def wavenumbers(omega):
    return " ".join(f"{w / (2 * np.pi * const.c * 100):.1f}" for w in omega)


show("Temperature", T0, "K", ".0f")
show("kT", kT0 / eV, "eV", ".5f")
show("Binding energy per H", binding / eV, "eV", ".2f")
print("O-surface springs x,y,z:", *surface_springs, "N/m")
print("H springs bend,bend,stretch:", *hydrogen_springs, "N/m")
show("H2 spring", gas_spring, "N/m", ".0f")
show("H2 bond length", gas_bond * 1e9, "nm", ".3f")
show("OH bond length", OH_bond * 1e9, "nm", ".3f")
show("Rough lattice constant", lattice * 1e9, "nm", ".2f")
show("Surface cell area", area * 1e18, "nm^2", ".5f")
print("Mode counts O, OH:", len(w_O), len(w_OH))
print("O modes:", wavenumbers(w_O), "cm^-1")
print("OH modes:", wavenumbers(w_OH), "cm^-1")
show("F of O phase", free_energy(w_O, T0) / eV, "eV")
show("F of OH phase", free_energy(w_OH, T0) / eV, "eV")
show("Zero-point part of dF", zero_point / eV, "eV")
show("Thermal part of dF", thermal / eV, "eV")
show("Total dF", dF / eV, "eV")
show("dF per area", dF / eV / (area * 1e18), "eV/nm^2", ".3f")
show("dF changes sign at", T_reverse, "K", ".1f")
show("Boundary mu_H", (binding + dF) / eV, "eV")
show("H2 potential at 1 Torr",
     (gas_potential(T0) + kT0 * np.log(torr)) / eV, "eV")
show("Boundary pressure, all modes", p_all / torr, "Torr", ".3e")
show("Boundary pressure, no adsorbate modes", p_none / torr, "Torr", ".3e")
show("Boundary pressure, stretch only", p_stretch / torr, "Torr", ".3e")
show("Pressure ratio all/no modes", p_all / p_none, form=".1f")
show("Classical boundary pressure", classical_pressure(T0) / torr,
     "Torr", ".3e")
show("Deuterium boundary pressure", p_deuterium / torr, "Torr", ".3e")
show("Pressure ratio D/H", p_deuterium / p_all, form=".3f")
show("Adsorption enthalpy per H", enthalpy / eV, "eV")
show("Comparison pressure", p_work / torr, "Torr", ".1e")
show("Boundary temperature, all modes", T_all, "K", ".1f")
show("Boundary temperature, no modes", T_none, "K", ".1f")
show("Boundary temperature, stretch only", T_stretch, "K", ".1f")
show("Boundary temperature, doubled binding", T_strong, "K", ".1f")
show("mu_O shift at fixed water potential", oxygen_shift, "eV")
show("O2 pressure shift at fixed water potential",
     2 * oxygen_shift * eV / kT0 / np.log(10), "decades", ".2f")
show("Two-site electronic difference", site_energy / eV, "eV", ".3f")
show("Soft/stiff site spring ratio", soft_factor, form=".1f")
print("Soft-site modes:", wavenumbers(w_soft), "cm^-1")
show("Two-site transition, quantum", T_site, "K", ".1f")
show("Two-site transition, classical", T_site_classical, "K", ".1f")
show("Two-site transition, corrected", T_site_corrected, "K", ".1f")
show("False shift, two soft modes omitted", omission / eV, "eV")
show("Ring attraction per pair", attraction / eV, "eV", ".2f")
show("Coverage at 10 p*, independent", theta_free, form=".3f")
show("Coverage at 10 p*, attractive ring", theta_bound, form=".3f")
print("Morse depths OH, H2:", f"{depth_OH/eV:.1f} {depth_gas/eV:.1f} eV")
show("Net stretch anharmonicity", anharmonic / eV * 1000, "meV", ".2f")
show("Classical bend curvature", curvature / eV * 1000, "meV", ".2f")
show("Bend dispersion, +/-20%", dispersion / eV * 1000, "meV", ".2f")
show("O-surface springs down 20%", spring_change / eV * 1000, "meV", ".2f")
show("Pressure factor from spring change",
     np.exp(2 * spring_change / kT0), form=".3f")
show("Assumed electronic error", electronic_error / eV, "eV", ".2f")
show("Pressure factor from electronic error",
     np.exp(2 * electronic_error / kT0), form=".1f")
print("all assertions hold")
```

Output:

```
Temperature: 700 K
kT: 0.06032 eV
Binding energy per H: -1.20 eV
O-surface springs x,y,z: 150.0 150.0 200.0 N/m
H springs bend,bend,stretch: 20.0 20.0 760.0 N/m
H2 spring: 575 N/m
H2 bond length: 0.074 nm
OH bond length: 0.096 nm
Rough lattice constant: 0.42 nm
Surface cell area: 0.07638 nm^2
Mode counts O, OH: 3 6
O modes: 398.9 398.9 460.6 cm^-1
OH modes: 378.7 378.7 446.5 611.4 611.4 3690.3 cm^-1
F of O phase: -0.0217 eV
F of OH phase: 0.2339 eV
Zero-point part of dF: 0.3012 eV
Thermal part of dF: -0.0457 eV
Total dF: 0.2555 eV
dF per area: 3.345 eV/nm^2
dF changes sign at: 1739.0 K
Boundary mu_H: -0.9445 eV
H2 potential at 1 Torr: -1.0435 eV
Boundary pressure, all modes: 8.180e-07 Torr
Boundary pressure, no adsorbate modes: 1.712e-10 Torr
Boundary pressure, stretch only: 3.367e-07 Torr
Pressure ratio all/no modes: 4777.9
Classical boundary pressure: 1.829e-07 Torr
Deuterium boundary pressure: 4.519e-07 Torr
Pressure ratio D/H: 0.552
Adsorption enthalpy per H: -1.0765 eV
Comparison pressure: 1.0e-06 Torr
Boundary temperature, all modes: 704.0 K
Boundary temperature, no modes: 853.9 K
Boundary temperature, stretch only: 719.5 K
Boundary temperature, doubled binding: 1492.3 K
mu_O shift at fixed water potential: -0.5110 eV
O2 pressure shift at fixed water potential: -7.36 decades
Two-site electronic difference: 0.050 eV
Soft/stiff site spring ratio: 0.4
Soft-site modes: 252.3 252.3 291.3 cm^-1
Two-site transition, quantum: 369.8 K
Two-site transition, classical: 422.2 K
Two-site transition, corrected: 367.9 K
False shift, two soft modes omitted: 0.0779 eV
Ring attraction per pair: 0.10 eV
Coverage at 10 p*, independent: 0.760
Coverage at 10 p*, attractive ring: 0.906
Morse depths OH, H2: 4.8 4.7 eV
Net stretch anharmonicity: -0.74 meV
Classical bend curvature: 1.05 meV
Bend dispersion, +/-20%: -0.72 meV
O-surface springs down 20%: -21.29 meV
Pressure factor from spring change: 0.494
Assumed electronic error: 0.10 eV
Pressure factor from electronic error: 27.5
all assertions hold
```
